Depolarising field and critical thickness of a short-circuited ferroelectric film

**1. What dimensions and symmetry fix**

A ferroelectric film of thickness d carries a uniform polarisation P along its normal. It lies between two identical metal electrodes joined by a wire. The field E_d inside the film is sought, and then the thickness below which the film loses its uniform polarisation.

In Gaussian form, field and polarisation have the same dimension. Let the electrodes respond linearly, and let their response be summarised by one length λ, defined in section 3. Let eps_b be the dimensionless background permittivity of the film. A reflection through the mid-plane exchanges the identical electrodes and reverses both P and E_d, so no field remains at P = 0. Linear electrostatics then requires

E_d = −4πP g(λ/d, eps_b),

with g a dimensionless function. Two limits are known in advance. Perfect screening, λ/d → 0, leaves no field, so g → 0. If the electrodes cannot screen, λ/d → ∞, the film behaves as if in open circuit: its displacement vanishes and g → 1/eps_b.

The critical thickness is similarly constrained. A double well of depth U0 per volume, with minima at ±P0, supplies the dimensionless ratio P0²/U0. Since λ is the sole other length, d_c must be λ times a function of P0²/U0 and eps_b. The two functions remain to be found.

**2. The film: what P and eps_b mean**

The film occupies 0 < z < d, and P > 0 points along +z. P denotes the polarisation of the soft mode, the displacement pattern responsible for ferroelectricity, as defined at zero field. The remaining polarisation, from electrons and harder lattice modes, is taken as linear in the field and placed in eps_b:

D = eps_b E + 4πP.

The soft mode must not be counted again in eps_b. The film is an insulator without free charge inside it or at its faces. P is uniform up to the faces, so D and E are uniform in the film, and D is continuous into the metal.

**3. The electrodes: from decay length to λ**

Let N be the density of electronic states at the Fermi level, per energy and volume, including spin. Atomic units are used, e = ħ = m = 1 and 4πε₀ = 1, in which the Gaussian equations hold as written. An electrostatic potential φ lowers the electron energies by φ. The electrochemical potential stays constant, so to leading order the electron density rises by Nφ. Electrons carry charge −1, hence

ρ = −Nφ.

With lattice permittivity eps_e, Poisson's equation in the electrode is

eps_e φ″ = −4πρ = 4πNφ,

or

φ″ = φ/l², l² = eps_e/(4πN).

Here l is the Thomas-Fermi decay length. Each electrode is much thicker than l, and φ = 0 deep inside both, as the short circuit demands for identical metals.

In the right electrode the decaying solution is φ = φ_R exp[−(z − d)/l]. Its field at the interface is −φ′ = φ_R/l, so

D = eps_e φ_R/l, φ_R = (l/eps_e) D.

In the left electrode φ = φ_L exp(z/l), whose field at z = 0 is −φ_L/l. Therefore

D = −eps_e φ_L/l, φ_L = −(l/eps_e) D.

Both drops contain the same length,

λ = l/eps_e.

This effective screening length enters the film formula. It equals the decay length if eps_e = 1. The value l/eps_e belongs to the Thomas-Fermi model with a sharp interface. In a metal l is one or two bohr, comparable with 1/k_F and shorter than an interatomic distance, so this local model does not predict λ reliably. For a real contact λ is a property of the interface, defined as the potential drop per unit D. The field and critical-thickness formulas below need only that definition.

**4. The depolarising field**

The potential falls from φ_L to φ_R across the film, and for a uniform field this fall is E_d d:

E_d d = φ_L − φ_R = −2λD.

Inserting D = eps_b E_d + 4πP gives

E_d d + 2λ eps_b E_d = −8πλP.

Hence

E_d = −8πλP/(d + 2λ eps_b).

The unknown function of section 1 is g(s, eps_b) = 2s/(1 + 2s eps_b), where s = λ/d. It has both required limits. For d much greater than 2λ eps_b, the field is approximately −8πλP/d at given P. For d much smaller, it saturates at −4πP/eps_b. The term 2λ eps_b in the denominator prevents a divergence in thin films.

With the abbreviation

L = d + 2λ eps_b,

the displacement follows from the short-circuit condition:

D = −E_d d/(2λ) = 4πP d/L.

The screening charge per area has magnitude D/4π = P d/L. It is negative on the right, where the bound charge of the soft mode is positive. The total film polarisation includes the background response:

P_tot = P + (eps_b − 1)E_d/(4π)
= P[L − 2λ(eps_b − 1)]/L
= P(d + 2λ)/L.

P_tot is smaller than P when eps_b > 1, but at any d > 0 the two vanish together. The same critical thickness therefore applies to both.

In SI form 4πP is replaced by P/ε₀:

E_d = −2λP/[ε₀(d + 2λ eps_b)].

**5. The electrostatic energy and its factor one half**

The energy W per area, beyond the zero-field energy of the soft mode, has a film part and an electrode part. In the film, the vacuum field energy density is E_d²/8π. With χ = (eps_b − 1)/4π, polarising the linear background costs χE_d²/2. Together these give

E_d²/8π + (eps_b − 1)E_d²/8π = eps_b E_d²/8π.

In the right electrode, the integral of exp[−2(z − d)/l] over z > d is l/2. The field energy, including the lattice response, is therefore

(eps_e/8π)(φ_R²/l²)(l/2) = eps_e φ_R²/(16πl).

Changing the electron density by Nφ also costs band energy. The terms linear in the density change cancel between the two electrodes, because they share one electrochemical potential and their charges are opposite. The quadratic cost is (Nφ)²/(2N) = Nφ²/2 per volume. Its integral is

Nφ_R² l/4 = eps_e φ_R²/(16πl),

where N = eps_e/(4πl²) was used. The field and electronic parts are equal. With φ_R = λD and eps_e/l = 1/λ, their sum is

eps_e φ_R²/(8πl) = λD²/8π

per electrode. The left electrode contributes the same. The wire connects equal electrochemical potentials, so there is no battery work to add. Thus

W = d eps_b E_d²/8π + 2λD²/8π.

Substituting the results for E_d and D,

W = 8πλ² eps_b d P²/L² + 4πλd²P²/L²
= 4πλdP²(2λ eps_b + d)/L²
= 4πλdP²/L
= −E_d P d/2.

The factor 1/2 is present because P itself produces the field. For an external field held fixed, the coupling energy per volume would instead be −EP.

**6. Critical thickness from the double well**

Take the zero-field bulk energy per volume as

U(P) = U0[−2(P/P0)² + (P/P0)⁴].

Its minima are at P = ±P0, where U = −U0. The same U is assumed at every thickness, without surface or gradient energy. The energy G per area of the film and electrodes obeys

G/d = U(P) + 4πλP²/L.

Stationarity gives

U′(P) + 8πλP/L = 0, or U′(P) = E_d.

This is the local equation of state of the soft mode in the field E_d. It provides a second check of the factor 1/2: without that factor, the mode would respond to twice the field actually present.

Collecting powers of P,

G/d = (4πλ/L − 2U0/P0²)P² + U0P⁴/P0⁴.

The nonpolar state is unstable to uniform polarisation if the first bracket is negative. The bracket vanishes at

L_c = 2πλP0²/U0.

Since L_c = d_c + 2λ eps_b,

d_c = 2πλP0²/U0 − 2λ eps_b = 2λ(πP0²/U0 − eps_b).

As section 1 required, d_c is proportional to λ. A deeper well at fixed P0 lowers it, while a larger P0 at fixed depth raises it.

The result is a thickness if it is positive, which requires eps_b < πP0²/U0. To see what happens otherwise, consider open circuit, where E_d = −4πP/eps_b and the electrostatic cost is 2πP²/eps_b per volume. The well gains 2U0P²/P0² at small P. For eps_b > πP0²/U0 the gain exceeds the cost even without screening, so this model has no critical thickness. At equality, the instability is reached in the limit d → 0.

**7. Polarisation above the critical thickness**

Let x = L_c/L. The definition of L_c gives 4πλ/L = 2U0x/P0², and so

G/d = U0[−2(1 − x)(P/P0)² + (P/P0)⁴].

For x < 1, the nonzero stationary points satisfy (P/P0)² = 1 − x. Since L − L_c = d − d_c,

P = ±P0 √[(d − d_c)/(d + 2λ eps_b)].

At these points G/d = −U0(1 − x)², below the nonpolar value of zero. The second derivative of G/d is

(4U0/P0²)[3(P/P0)² − (1 − x)] = (8U0/P0²)(1 − x) > 0,

so they are minima with respect to uniform changes of P.

Just above d_c, P ≈ P0√[(d − d_c)/L_c]. The square root is the mean-field result for this quartic well. For L much greater than L_c, P ≈ P0[1 − L_c/(2L)], so the loss of polarisation decays only as the inverse of thickness.

**8. The field is largest at an intermediate thickness**

This section assumes d_c > 0. (The maximum found below lies at L = 3L_c/2, which corresponds to a positive thickness only if eps_b < 3πP0²/(2U0); for larger eps_b the field grows steadily as d → 0.) At fixed P, a thinner film has a larger depolarising field. At equilibrium P also falls, and vanishes at d_c. Using 8πλ/L = 4U0x/P0²,

|E_d| = (4U0/P0) x√(1 − x).

To maximise it, differentiate x²(1 − x): 2x − 3x² = 0, so x = 2/3. Then L = 3L_c/2, P = P0/√3, and

|E_d|max = 8U0/(3√3 P0).

This is also the ideal coercive field of the bulk, meaning the field at which a uniformly polarised bulk state loses stability. The reason is the relation U′(P) = E_d. As d rises from d_c to infinity, P runs from 0 to P0, and |E_d| traces the slope of the bulk well. The steepest slope lies at P = P0/√3, where U″ = 0.

In thinner polar films P < P0/√3 and U″ < 0. Such a state would be unstable in bulk at fixed field. Here a uniform fluctuation of P changes the depolarising field, which opposes it. This adds 4U0x/P0² to the curvature and makes the total positive, as shown in section 7. This holds for uniform fluctuations only; lateral ones are taken up in section 11.

**9. Worked example**

The following are round model parameters, not those of a named material:

l = 1.6 bohr, eps_e = 4, eps_b = 6,
P0 = 0.005 e/bohr², U0 = 1.6 × 10⁻⁶ hartree/bohr³.

The effective screening length is λ = 1.6/4 = 0.4 bohr. Then

L_c = 2π × 0.4 × (0.005)²/(1.6 × 10⁻⁶) = 39.27 bohr,
2λ eps_b = 2 × 0.4 × 6 = 4.80 bohr,
d_c = 39.27 − 4.80 = 34.47 bohr = 1.82 nm.

Neglecting the background term would overestimate d_c by 4.80/34.47, or about 14 per cent of d_c. The limiting background permittivity is πP0²/U0 = 49.1, far above the chosen 6, so a critical thickness exists.

For d = 100 bohr, L = 104.8 bohr and

P/P0 = √[(100 − 34.47)/104.8] = 0.791,
P = 0.791 × 0.005 = 0.00395 e/bohr²,
E_d = −8π × 0.4 × 0.00395/104.8 = −3.79 × 10⁻⁴ a.u.

This field is −1.95 × 10⁸ V/m. The film is almost three times thicker than d_c, yet has lost about 21 per cent of P0.

Minimising the energy of a finite-element Poisson solution of the whole stack gives:

d (bohr) | P/P0 | E_d (10⁻⁴ a.u.)
30 | 0 | 0
40 | 0.351 | −3.94
60 | 0.628 | −4.87
100 | 0.791 | −3.79
200 | 0.899 | −2.21

The zero at 30 bohr means that the minimum lay at P = 0 within the numerical tolerance. The field first grows and then falls with thickness. Its maximum is predicted at

d = 1.5 × 39.27 − 4.80 = 54.1 bohr,

and the numerical search finds it there, with P/P0 = 0.577 = 1/√3. The largest field, 4.93 × 10⁻⁴ a.u., agrees with the steepest slope of the bulk well.

Omitting the factor 1/2 in W would double L_c and give a critical thickness of 73.7 bohr. A film of 60 bohr would then be nonpolar, whereas the energy minimum gives it 63 per cent of P0.

The Poisson solution does not use the film formula. Field, screening charge and energy were tested on four different stacks, and the critical thickness and polarisation branch on this example. The numerical output lists the values for this example; the four-stack comparisons are asserted in the program but not printed. These tests confirm the solution of the model, not its suitability for a particular material.

**10. Other electrodes and other wells**

For unlike electrodes with lengths λ₁ and λ₂, let Λ = λ₁ + λ₂. A difference in work function or interface dipole can leave a built-in potential difference V_b, counted as the left minus the right potential deep in the electrodes, plus the fixed dipole step from metal into film at the left face minus that at the right face. The voltage condition becomes

E d + ΛD = V_b,

so that

E = (V_b − 4πΛP)/(d + Λ eps_b).

If V_b = 0, the earlier results hold with 2λ replaced by Λ. If V_b ≠ 0, the field at P = 0 is nonzero while U′(0) = 0. The nonpolar state is then not a solution, and the sharp transition from P = 0 disappears.

A first-order well changes the criterion in another way. Consider identical electrodes without bias and

U = αP² − BP⁴ + CP⁶, B > 0, C > 0.

The electrostatic energy replaces α by A = α + 4πλ/L. A polar minimum has the same energy as P = 0 when

A − BP² + CP⁴ = 0,
A − 2BP² + 3CP⁴ = 0.

The first equation is equality of energies divided by P²; the second is stationarity divided by 2P. Subtracting the first from the second gives P² = B/(2C), and the first then gives A = B²/(4C). If the bulk is polar, α < B²/(4C), and the equilibrium transition lies at

d = 4πλ/[B²/(4C) − α] − 2λ eps_b,

provided this is positive. There P jumps from zero to √[B/(2C)]. At this point A > 0, so the nonpolar state is still locally stable. The curvature at P = 0 alone would not locate the transition.

**11. Where the result stops**

The stability analysis admits uniform polarisation only. In a pattern of opposite domains, the bound charges at each face can cancel on average, which lowers the electrostatic cost at the price of domain walls. A film thinner than d_c may therefore still be locally polar. A film somewhat thicker than d_c need not be uniform either. The depolarising field that opposes a lateral modulation of P falls towards zero as the period shortens, so where U″ < 0 (from d_c up to the thickness of largest field) only the gradient energy can keep the uniform state stable. Deciding either question requires the gradient energy, which is absent here.

Linear screening can fail at large P. Let the potential at an electrode surface be a smooth function f(D), with f(D) ≈ λD at small D. For identical electrodes the sum of the two drops is f(D) − f(−D), which is odd in D. Its first correction is of order D³, and the energy correction is of order P⁴. The thickness at which P = 0 loses stability is unchanged, but the polarisation above it can change. A sufficiently negative quartic correction could make the transition discontinuous.

Finally, strain, composition and altered bonding at the faces may make U depend on thickness. The parameters P0 and U0 must then be those of the film at the thickness considered, and the equation for d_c has to be solved self-consistently.

Values computed for the example and the checks

```
Electrode decay length l_tf: 1.60 bohr
Electrode lattice permittivity eps_e: 4.0 (no unit)
Effective screening length lam: 0.400 bohr
Film background permittivity eps_b: 6.0 (no unit)
Bulk polarisation P0: 0.0050 e/bohr^2
Bulk well depth U0: 1.60e-06 hartree/bohr^3
Term 2 pi lam P0^2/U0: 39.270 bohr
Term 2 lam eps_b: 4.800 bohr
Critical thickness, formula: 34.470 bohr
Critical thickness, numerical stack: 34.470 bohr
Critical thickness, converted: 1.824 nm
Wrong thickness without factor 1/2: 73.740 bohr
eps_b above which no d_c exists: 49.09 (no unit)
Equilibrium from numerical energy minimisation:
d (bohr) | P (e/bohr^2) | P/P0 (no unit) | E_d (a.u. of field)
    30.0 | 0.000000 | 0.0000 | -0.0000e+00
    40.0 | 0.001757 | 0.3513 | -3.9421e-04
    60.0 | 0.003138 | 0.6277 | -4.8689e-04
   100.0 | 0.003954 | 0.7908 | -3.7927e-04
   200.0 | 0.004495 | 0.8990 | -2.2065e-04
Field at d = 100 bohr, converted: -1.9503e+08 V/m
Thickness of largest field, formula: 54.10 bohr
Thickness of largest field, numerical: 54.11 bohr
P/P0 at largest field, numerical: 0.5774 (no unit)
Largest field magnitude, numerical: 4.9267e-04 a.u. of field
Bulk coercive field from well slope: 4.9267e-04 a.u. of field
```
